**Gold as one three-state recombination centre**

The program tests $U=N[(1-f_-)u_D+(1-f_+)u_A]$, where $N$ is the gold density, $f_+$ and $f_-$ are the fractions of Au⁺ and Au⁻, and $u_D$ and $u_A$ are the two-state SRH rates per centre of the donor and acceptor transitions. It solves rate matrices built from the elementary capture and emission processes and asserts agreement with the closed formulas for 200 random cases, covering both net recombination and net generation. In these cases it also asserts that the independent-centre rate is never smaller in magnitude than the three-state rate, within numerical tolerance. A four-state product model is used to assert that removing the forbidden state and renormalizing restores the correct occupations and rate. Equilibrium occupations are compared with Gibbs weights, and the low- and high-injection limits are compared with matrix solutions. For the rough gold-in-silicon parameters, the independent model overestimates the low-injection rate by 20% in n-type and 3.3% in p-type material. In the n-type sweep the excess falls to about 4% at an injected hole density of $10^{17}\ \mathrm{cm^{-3}}$.

## Program and output

```python
"""
Result under test: gold with states Au+, Au0, Au- recombines at the rate
    U = N * [(1 - f_minus) * u_D + (1 - f_plus) * u_A],
not at N * (u_D + u_A), the rate of two independent SRH centres.
D is the donor transition (+/0), A the acceptor transition (0/-).
N: gold density; f: fractions of atoms; u: two-state SRH rate per centre.
n, p: carrier densities in cm^-3; cn, cp: capture coefficients in cm^3/s;
n1, p1: emission densities with n1*p1 = ni^2. Energies are in eV from Ev.
Steady states are found from rate matrices of the elementary processes and
compared with the closed formulas. Parameters are round model values in the
rough regime of gold in silicon.
"""
from collections import namedtuple
import math
import numpy as np
from mpmath import mp, mpf, matrix, lu_solve
from scipy import constants as const

mp.dps = 40
Transition = namedtuple("Transition", "cn cp n1 p1")
K_EV = const.k / const.e
GAP, E_DONOR, E_ACCEPTOR = 1.12, 0.35, 0.57
NC_300, NV_300 = 3e19, 2e19
GOLD, DOPING = 1e13, 1e16
CN_D, CP_D, CN_A, CP_A = 6e-8, 2e-8, 2e-9, 1e-7


def make_gold(temperature, cp_donor=CP_D):
    """Return ni^2 and the two transitions at fixed capture coefficients."""
    kt = K_EV * temperature
    scale = (temperature / 300.0) ** 1.5
    nc, nv = NC_300 * scale, NV_300 * scale
    ni2 = nc * nv * math.exp(-GAP / kt)
    n1d = nc * math.exp(-(GAP - E_DONOR) / kt)
    n1a = nc * math.exp(-(GAP - E_ACCEPTOR) / kt)
    return (ni2, Transition(CN_D, cp_donor, n1d, ni2 / n1d),
            Transition(CN_A, CP_A, n1a, ni2 / n1a))


def steady_state(size, jumps):
    """Solve the stationary master equation; a jump is (start, end, rate)."""
    m = matrix(size, size)
    for start, end, rate in jumps:
        m[end, start] += mpf(rate)
        m[start, start] -= mpf(rate)
    rhs = matrix(size, 1)
    for j in range(size):
        m[size - 1, j] = 1
    rhs[size - 1] = 1
    return lu_solve(m, rhs)


def link(t, n, p, upper, lower):
    """Jumps between the more positive (upper) and more negative state."""
    down = mpf(t.cn) * n + mpf(t.cp) * t.p1
    up = mpf(t.cn) * t.n1 + mpf(t.cp) * p
    return [(upper, lower, down), (lower, upper, up)]


def electron_flow(t, n, prob, upper, lower):
    return mpf(t.cn) * (prob[upper] * n - prob[lower] * t.n1)


def hole_flow(t, p, prob, upper, lower):
    return mpf(t.cp) * (prob[lower] * p - prob[upper] * t.p1)


def three_state(d, a, n, p, direct=0.0):
    """States 0, 1, 2 are Au+, Au0, Au-; direct is an Au+ to Au- rate."""
    jumps = link(d, n, p, 0, 1) + link(a, n, p, 1, 2) + [(0, 2, direct)]
    f = steady_state(3, jumps)
    electrons = electron_flow(d, n, f, 0, 1) + electron_flow(a, n, f, 1, 2)
    holes = hole_flow(d, p, f, 0, 1) + hole_flow(a, p, f, 1, 2)
    return [float(v) for v in f], float(electrons), float(holes)


def two_state(t, n, p):
    f = steady_state(2, link(t, n, p, 0, 1))
    return [float(v) for v in f], float(electron_flow(t, n, f, 0, 1))


def four_state(d, a, n, p):
    """Joint states of independent centres; state 3 is the forbidden (+,-)."""
    jumps = (link(d, n, p, 0, 1) + link(d, n, p, 3, 2)
             + link(a, n, p, 1, 2) + link(a, n, p, 0, 3))
    f = steady_state(4, jumps)
    allowed = electron_flow(d, n, f, 0, 1) + electron_flow(a, n, f, 1, 2)
    forbidden = electron_flow(d, n, f, 3, 2) + electron_flow(a, n, f, 0, 3)
    return [float(v) for v in f], float(allowed), float(forbidden)


def ratios(d, a, n, p):
    x = (d.cn * d.n1 + d.cp * p) / (d.cn * n + d.cp * d.p1)
    y = (a.cn * n + a.cp * a.p1) / (a.cn * a.n1 + a.cp * p)
    return x, y


def srh(t, n, p):
    return (t.cn * t.cp * (n * p - t.n1 * t.p1)
            / (t.cn * (n + t.n1) + t.cp * (p + t.p1)))


def neutral_point(net_doping, excess, model):
    """Carriers at given minority excess, with the gold charge included."""
    ni2, d, a = model
    sign, dopants = math.copysign(1, net_doping), abs(net_doping)

    def gold_charge(n, p):
        x, y = ratios(d, a, n, p)
        return GOLD * (x - y) / (1 + x + y)

    major0 = dopants
    for _ in range(80):
        minor0 = ni2 / major0
        pair = (major0, minor0) if sign > 0 else (minor0, major0)
        major0 = dopants + minor0 + sign * gold_charge(*pair)
    minor, major = minor0 + excess, major0
    for _ in range(80):
        pair = (major, minor) if sign > 0 else (minor, major)
        major = dopants + minor + sign * gold_charge(*pair)
    pair = (major, minor) if sign > 0 else (minor, major)
    return pair[0], pair[1], major - major0


def compare(d, a, n, p):
    """True and independent rates per gold atom, from rate matrices."""
    true = three_state(d, a, n, p)[1]
    separate = two_state(d, n, p)[1] + two_state(a, n, p)[1]
    return true, separate


def close(left, right, tolerance):
    return math.isclose(left, right, rel_tol=tolerance, abs_tol=0.0)


model = make_gold(300.0)
ni2, donor, acceptor = model
kt = K_EV * 300.0

# Random centres and carrier densities, with recombination and generation.
rng = np.random.default_rng(7)
signs = set()
for _ in range(200):
    c = 10 ** rng.uniform(-10, -6, 4)
    n, p = 10 ** rng.uniform(5, 18, 2)
    n1d, n1a = 10 ** rng.uniform(4, 16, 2)
    d = Transition(c[0], c[1], n1d, ni2 / n1d)
    a = Transition(c[2], c[3], n1a, ni2 / n1a)
    f, electrons, holes = three_state(d, a, n, p)
    fd, ud = two_state(d, n, p)
    fa, ua = two_state(a, n, p)
    x, y = ratios(d, a, n, p)
    total = 1 + x + y
    assert close(electrons, holes, 1e-9)
    assert all(close(v, w / total, 1e-9) for v, w in zip(f, (x, 1, y)))
    assert close(f[0] / f[1], fd[0] / fd[1], 1e-9)
    assert close(f[2] / f[1], fa[1] / fa[0], 1e-9)
    assert close(ud, srh(d, n, p), 1e-9) and close(ua, srh(a, n, p), 1e-9)
    formula = ((1 + x) * srh(d, n, p) + (1 + y) * srh(a, n, p)) / total
    assert close(electrons, formula, 1e-9)
    assert (ud + ua) / electrons >= 1 - 1e-9
    joint, allowed, forbidden = four_state(d, a, n, p)
    q = joint[3]
    kept = sum(joint[:3])
    assert close(q, x * y / ((1 + x) * (1 + y)), 1e-9)
    assert all(close(v, w / kept, 1e-9) for v, w in zip(f, joint[:3]))
    assert close(allowed / kept, electrons, 1e-9)
    assert close(allowed + forbidden, ud + ua, 1e-9)
    signs.add(electrons > 0)
assert signs == {True, False}

# Equilibrium: Gibbs weights of the three states and the charge error.
worst_q = 0.0
for n in 10 ** np.linspace(4, 16, 49):
    fermi = GAP + kt * math.log(n / NC_300)
    weights = np.array([math.exp((E_DONOR - fermi) / kt), 1.0,
                        math.exp((fermi - E_ACCEPTOR) / kt)])
    weights /= weights.sum()
    f = three_state(donor, acceptor, n, ni2 / n)[0]
    assert np.allclose(f, weights, rtol=1e-8, atol=0)
    joint = four_state(donor, acceptor, n, ni2 / n)[0]
    fd = two_state(donor, n, ni2 / n)[0]
    fa = two_state(acceptor, n, ni2 / n)[0]
    true_charge, separate_charge = f[0] - f[2], fd[0] - fa[1]
    # Absolute comparison, because the charge itself can pass through zero.
    assert abs(separate_charge - (1 - joint[3]) * true_charge) < 1e-12
    worst_q = max(worst_q, joint[3])
xy_equilibrium = math.exp(-(E_ACCEPTOR - E_DONOR) / kt)
assert worst_q < xy_equilibrium

# Away from equilibrium, a direct path from Au+ to Au- can change N+/N0.
f_chain = three_state(donor, acceptor, 1e16, 1e14)[0]
f_loop = three_state(donor, acceptor, 1e16, 1e14, direct=1e8)[0]
loop_change = (f_loop[0] / f_loop[1]) / (f_chain[0] / f_chain[1]) - 1
assert abs(loop_change) > 0.01

print("Model inputs (rough regime of gold in silicon), T = 300 K")
print(f"kT = {kt:.5f} eV; gap = {GAP:.2f} eV")
print(f"Donor level Ev+{E_DONOR:.2f} eV; acceptor Ev+{E_ACCEPTOR:.2f} eV")
print(f"Nc = {NC_300:.1e}, Nv = {NV_300:.1e} cm^-3")
print(f"Gold = {GOLD:.1e}, doping = {DOPING:.1e} cm^-3")
print(f"c_nD = {CN_D:.1e}, c_pD = {CP_D:.1e} cm^3/s")
print(f"c_nA = {CN_A:.1e}, c_pA = {CP_A:.1e} cm^3/s")
print(f"ni = {math.sqrt(ni2):.3e} cm^-3")
print(f"n_D1 = {donor.n1:.3e}, p_D1 = {donor.p1:.3e} cm^-3")
print(f"n_A1 = {acceptor.n1:.3e}, p_A1 = {acceptor.p1:.3e} cm^-3")
print(f"Equilibrium product xy = {xy_equilibrium:.3e}")
print(f"Largest equilibrium q in scan = {worst_q:.3e}")
print(f"N+/N0 change by direct path of 1e8 /s = {100*loop_change:.1f} %")

low_excess = 1e11
limits = {"n-type": 1 + CP_D / CP_A, "p-type": 1 + CN_A / CN_D}
for name, net in (("n-type", DOPING), ("p-type", -DOPING)):
    n, p, major_excess = neutral_point(net, low_excess, model)
    f, true, _ = three_state(donor, acceptor, n, p)
    ud, ua = two_state(donor, n, p)[1], two_state(acceptor, n, p)[1]
    joint, allowed, forbidden = four_state(donor, acceptor, n, p)
    ratio = (ud + ua) / true
    assert close(ratio, limits[name], 0.01)
    tau = low_excess / (GOLD * true) * 1e6
    tau_separate = low_excess / (GOLD * (ud + ua)) * 1e6
    print(f"{name}, minority excess {low_excess:.0e} cm^-3:")
    print(f"  n = {n:.4e}, p = {p:.4e} cm^-3")
    print(f"  f+ = {f[0]:.3e}, f0 = {f[1]:.3e}, f- = {f[2]:.3e}")
    print(f"  u_D = {ud:.4e}, u_A = {ua:.4e} /s per centre")
    print(f"  true rate per gold atom = {true:.4e} /s")
    print(f"  lifetime: true {tau:.4f}, independent {tau_separate:.4f} us")
    print(f"  rate ratio = {ratio:.4f}; limit formula = {limits[name]:.4f}")
    print(f"  forbidden state: q = {joint[3]:.2e}, "
          f"rate share = {100*forbidden/(allowed+forbidden):.2f} %")
    print(f"  majority/minority excess = {major_excess/low_excess:.4f}")
    if name == "n-type":
        print(f"  gold inferred by independent model = "
              f"{GOLD/ratio:.3e} cm^-3")

print("n-type sweep: excess p (cm^-3), true and independent us, ratio")
for excess in (1e13, 1e14, 1e15, 1e16, 1e17):
    n, p, _ = neutral_point(DOPING, excess, model)
    true, separate = compare(donor, acceptor, n, p)
    print(f"  {excess:.0e}  {excess/(GOLD*true)*1e6:.4f}  "
          f"{excess/(GOLD*separate)*1e6:.4f}  {separate/true:.4f}")
n_high, p_high, gold_high = n, p, GOLD * true

# High-injection limit, evaluated far above all emission densities.
xh, yh = CP_D / CN_D, CN_A / CP_A
high_true = (CP_D + CN_A) / (1 + xh + yh)
high_separate = CP_D / (1 + xh) + CN_A / (1 + yh)
true, separate = compare(donor, acceptor, 1e19, 1e19)
assert close(true / 1e19, high_true, 1e-3)
assert close(separate / 1e19, high_separate, 1e-3)
print(f"High-injection limit: x = {xh:.4f}, y = {yh:.4f}, "
      f"ratio = {high_separate/high_true:.4f}")

print("Sensitivity of n-type low-injection ratio to c_pD:")
for factor in (0.5, 2.0, 25.0):
    changed = make_gold(300.0, CP_D * factor)
    n, p, _ = neutral_point(DOPING, low_excess, changed)
    true, separate = compare(changed[1], changed[2], n, p)
    # Residual hole emission from Au+ lowers the ratio, by about two percent
    # at the largest c_pD and by far less at the other two.
    assert close(separate / true, 1 + factor * CP_D / CP_A, 0.03)
    print(f"  c_pD times {factor:g}: ratio = {separate/true:.4f}")

hot = make_gold(400.0)
hot_ratios = []
for net in (DOPING, -DOPING):
    n, p, _ = neutral_point(net, low_excess, hot)
    true, separate = compare(hot[1], hot[2], n, p)
    hot_ratios.append(separate / true)
print(f"400 K, fixed c and gap: ratio n-type {hot_ratios[0]:.4f}, "
      f"p-type {hot_ratios[1]:.4f}")

# Rough constant coefficients size recombination channels left out of the
# model. Coulomb enhancement in silicon can make the Auger share several
# times larger at this injection.
auger_each, radiative = 2e-31, 5e-15
auger_rate = auger_each * (n_high + p_high) * n_high * p_high
radiative_rate = radiative * n_high * p_high
degeneracy = n_high / (2 ** 1.5 * NC_300)
spacing_nm = (3 / (4 * math.pi * GOLD)) ** (1 / 3) * 1e7
mass_ratio, depth_ev = 0.3, GAP - E_ACCEPTOR
decay_nm = const.hbar / math.sqrt(
    2 * mass_ratio * const.m_e * depth_ev * const.e) * 1e9
print("Neglected effects, sized at excess 1e17 cm^-3 where injected:")
print(f"  Auger, C_n=C_p={auger_each:.0e} cm^6/s: "
      f"{100*auger_rate/gold_high:.2f} % of gold rate")
print(f"  radiative, B={radiative:.0e} cm^3/s: "
      f"{100*radiative_rate/gold_high:.2f} % of gold rate")
print(f"  degeneracy correction n/(2^1.5 Nc) = {100*degeneracy:.2f} %")
print(f"  gold sphere radius {spacing_nm:.0f} nm; decay length "
      f"{decay_nm:.2f} nm (mass {mass_ratio} m_e)")
print("PASS")
```

Printed output:

```
Model inputs (rough regime of gold in silicon), T = 300 K
kT = 0.02585 eV; gap = 1.12 eV
Donor level Ev+0.35 eV; acceptor Ev+0.57 eV
Nc = 3.0e+19, Nv = 2.0e+19 cm^-3
Gold = 1.0e+13, doping = 1.0e+16 cm^-3
c_nD = 6.0e-08, c_pD = 2.0e-08 cm^3/s
c_nA = 2.0e-09, c_pA = 1.0e-07 cm^3/s
ni = 9.583e+09 cm^-3
n_D1 = 3.481e+06, p_D1 = 2.638e+13 cm^-3
n_A1 = 1.728e+10, p_A1 = 5.314e+09 cm^-3
Equilibrium product xy = 2.014e-04
Largest equilibrium q in scan = 1.957e-04
N+/N0 change by direct path of 1e8 /s = -14.3 %
n-type, minority excess 1e+11 cm^-3:
  n = 9.9901e+15, p = 1.0000e+11 cm^-3
  f+ = 1.674e-09, f0 = 5.020e-04, f- = 9.995e-01
  u_D = 1.9982e+03, u_A = 9.9947e+03 /s per centre
  true rate per gold atom = 9.9957e+03 /s
  lifetime: true 1.0004, independent 0.8338 us
  rate ratio = 1.1998; limit formula = 1.2000
  forbidden state: q = 3.33e-06, rate share = 16.65 %
  majority/minority excess = 1.0500
  gold inferred by independent model = 8.335e+12 cm^-3
p-type, minority excess 1e+11 cm^-3:
  n = 1.0000e+11, p = 9.9901e+15 cm^-3
  f+ = 9.973e-01, f0 = 2.664e-03, f- = 1.950e-09
  u_D = 5.9840e+03, u_A = 2.0000e+02 /s per centre
  true rate per gold atom = 5.9846e+03 /s
  lifetime: true 1.6710, independent 1.6171 us
  rate ratio = 1.0333; limit formula = 1.0333
  forbidden state: q = 7.30e-07, rate share = 3.23 %
  majority/minority excess = 1.0030
n-type sweep: excess p (cm^-3), true and independent us, ratio
  1e+13  1.0397  0.8680  1.1978
  1e+14  1.3622  1.1522  1.1822
  1e+15  2.9782  2.6718  1.1146
  1e+16  5.0292  4.7658  1.0553
  1e+17  5.9689  5.7141  1.0446
High-injection limit: x = 0.3333, y = 0.0200, ratio = 1.0433
Sensitivity of n-type low-injection ratio to c_pD:
  c_pD times 0.5: ratio = 1.1000
  c_pD times 2: ratio = 1.3992
  c_pD times 25: ratio = 5.8801
400 K, fixed c and gap: ratio n-type 1.1942, p-type 1.0332
Neglected effects, sized at excess 1e17 cm^-3 where injected:
  Auger, C_n=C_p=2e-31 cm^6/s: 2.76 % of gold rate
  radiative, B=5e-15 cm^3/s: 0.33 % of gold rate
  degeneracy correction n/(2^1.5 Nc) = 0.13 %
  gold sphere radius 288 nm; decay length 0.48 nm (mass 0.3 m_e)
PASS
```
